# Finite-size errors of MP2 for insulators on standard and staggered meshes, part 2

The problem is the finite-size error of the MP2 energy per cell, $E=E_d+E_x$ (direct and exchange), for a gapped insulator with mesh-independent mean-field energies, in Hartree atomic units. Occupied $k$ lie on a $\Gamma$-centred mesh of $N=m^3$ points, virtual $k$ on that mesh shifted by $\theta$ steps, each component $0$ or $\tfrac12$. The standard mesh has $\theta=0$; staggered meshes avoid zero transfer $q=k_a-k_i$. With $i,j$ occupied, $a,b$ virtual, $W_1=N\langle ij|ab\rangle$, $W_2=N\langle ij|ba\rangle$, $D=\varepsilon_a+\varepsilon_b-\varepsilon_i-\varepsilon_j$,

$$E_d=-\frac{2}{N^3}\sum\frac{|W_1|^2}{D},\qquad E_x=\frac1{N^3}\sum\frac{W_2W_1^*}{D}.$$

The kernel is $v_G=K_0/|q+G|^2$, $K_0=4\pi/\Omega$, with cell volume $\Omega$. Its $G=0$ term, the head, has pair density $\rho_0\to q\cdot d_{ia}$, $d_{ia}=\langle u_i|\nabla u_a\rangle$. Omitting it at $q=0$ leaves the jump (limit minus value used) $s=s_d+s_x$:

$$s_d(\hat q)=-2\int_0^\infty d\tau\Big[(K_0\,\hat q\cdot M\hat q)^2+2K_0\sum_{G\ne0}v_G|\hat q\cdot w_G|^2\Big]\le0 ,$$

$$s_x(\hat q)=\hat q\cdot A\hat q,\qquad A_{\alpha\beta}=-2K_0\,\mathrm{Re}\Big\langle\sum d^*_{ia,\alpha}(k_i)\,d^*_{jb,\beta}(k_j)\frac{W_2}{D}\Big\rangle_{k_i,k_j}.$$

Here $M_{\alpha\beta}(\tau)=\langle\sum d_\alpha d_\beta^*e^{-\tau(\varepsilon_a-\varepsilon_i)}\rangle_k$, the wing has $w_G(\tau)=\langle\sum d\,\rho_G^*e^{-\tau(\varepsilon_a-\varepsilon_i)}\rangle_k$, and $\langle\cdot\rangle_k$ is the zone average.

Integrand terms $f_n$ of degree $n$ in $q$ ($f_0=s$) give errors $m^{-3-n}S_n(\eta)$,

$$S_n(\eta)=\sum_{x\ne0}f_n(x)e^{-\eta x^2}-\frac1V\int f_n e^{-\eta x^2}d^3x ,$$

with $x\in\Lambda+\theta$, $\Lambda$ the reciprocal lattice of cell volume $V$, and $Z_\theta[f_n]=\lim_{\eta\to0}S_n$. The third exchange term is the product of the mesh errors in the transfers of $W_1$ and $W_2$. Then

$$E(m,\theta)-E_\infty=\frac{Z_\theta[s]}{N}+O(m^{-5}).$$

The models have sites $A,B$ at $\tau_\mu$, on-site energies $\pm\Delta$, off-diagonal element $H_{AB}$ and site densities interacting through $\mathrm{erf}(r/2\sigma)/r$. Then $\rho_G=e^{-\sigma^2G^2/2}\sum_\mu o_\mu^*v_\mu e^{-iG\cdot\tau_\mu}$ at $q=0$, with $o,v$ the occupied and virtual eigenvectors; $a=4$ bohr, $\sigma=1$ bohr, $\Delta=0.24$ Ha. The listed chain, an earlier test with $H_{AB}=-t_1e^{0.4ika}-t_2e^{-0.6ika}$, is sampled along one axis and obeys

$$E_{\rm std}-E_\infty=-\frac{s_d+s_x}{N}+\frac{s_{xx}}{N^2},\qquad s_{xx}=K_0^2\Big\langle\frac{|d|^4}{D}\Big\rangle_k .$$

Write $s=H_0+H_2/r^2+H_4/r^4$, with $H_l$ harmonic polynomials of degree $l$. With $y$ on the dual lattice,

$$Z_\theta\!\left[\frac{H_l}{r^l}\right]=\sum_{x\ne0}\frac{H_l(x)}{r^l}\frac{\Gamma(\frac l2,\pi r^2)}{\Gamma(\frac l2)}+\frac{(-1)^{l/2}\pi^{l/2}}{\Gamma(\frac l2)V}\sum_{y\ne0}\cos(2\pi y\cdot\theta)\,H_l(y)\frac{\Gamma(\frac{l+3}2,\pi y^2)}{(\pi y^2)^{(l+3)/2}},$$

and $Z_0[1]=-1$, $Z_\theta[1]=0$ for $\theta\neq0$, so that

$$Z_\theta[s]=-H_0\,\delta_{\theta,0}+Z_\theta[H_2/r^2]+Z_\theta[H_4/r^4].$$

The numerical check compares this with the damped sum of the definition on a tetragonal lattice for three shifts, to $10^{-8}$. Avoiding $q=0$ removes the first term only. The other two do not come from the point $q=0$. They arise because the mesh points around it sample directions unevenly.

Symmetry can remove them in two ways. If the shifted mesh is itself cubic, the tensor $Z_\theta[\hat x_\alpha\hat x_\beta]$ is invariant under the cubic operations. The twofold rotations about the axes reverse the sign of each off-diagonal element and the threefold rotation permutes the diagonal ones, so the tensor is a multiple of the unit tensor, and its trace is $Z_\theta[1]$. On the simple cubic mesh this gives $Z[\hat z^2]=-1/3$ for $\theta=0$ and $0$ for $\theta=(\tfrac12,\tfrac12,\tfrac12)$, whatever $A$ is. The argument fails at rank four, because $\hat x^4+\hat y^4+\hat z^4$ is a cubic invariant that is not constant, and its sum on the half-shifted cubic mesh is $-1.420353$. A general quartic jump of cubic symmetry would leave a $1/N$ error.

The second way acts on the integrand. All cubic point groups contain the rotations just used, so for a cubic crystal $M(\tau)$, the wing tensor and the symmetric part of $A$ are multiples of the unit tensor, $M$ at each $\tau$ separately. The quartic term is not general: it is the square of $\hat q\cdot M\hat q$, which is then independent of $\hat q$. The whole jump is a constant, $H_2=H_4=0$, and

$$E-E_\infty=-\frac{s}{N}\,\delta_{\theta,0}+O(m^{-5})\qquad\text{(cubic crystal)}.$$

Since $s_d\le0$, the standard direct energy of a cubic crystal lies too high at leading order; for an anisotropic jump the $H_2$ and $H_4$ sums also enter and no sign has been derived. No sign has been derived for $s_x$. The result holds for every allowed $\theta\ne0$, whether or not the shifted mesh is cubic. The error does not vanish: nothing removes the $l=4$ component of $f_2$, and $m^{-5}=N^{-5/3}$ remains.

The second model tests this on a CsCl-type lattice with cell edges $L_\alpha$, $B$ at the body centre and $H_{AB}=f=-8t\prod_\alpha\cos(k_\alpha L_\alpha/2)$, $t=0.02$ Ha. The energies are $\pm E_k$ with $E_k=\sqrt{\Delta^2+f^2}$, the gap is $0.480$ Ha and $E_{\max}=0.28844$ Ha. With $\tan\varphi=f/\Delta$, $v=(\cos\frac\varphi2,\sin\frac\varphi2)$ and $o=(-\sin\frac\varphi2,\cos\frac\varphi2)$, one has $\nabla v=o\,\nabla\varphi/2$, so $d_\alpha=\Delta\,\partial_\alpha f/2E_k^2$. This is odd in $k_\alpha$, while $\rho_G$ at $q=0$ is built from $o_Av_A=-o_Bv_B=-f/2E_k$, which is even. The wing therefore vanishes in this model and $M$ is diagonal. Undoing the $\tau$ integral,

$$s_d=\sum_{\alpha\beta}B_{\alpha\beta}\hat q_\alpha^2\hat q_\beta^2,\qquad B_{\alpha\beta}=-2K_0^2\Big\langle\frac{d_\alpha^2(k)\,d_\beta^2(k')}{2E_k+2E_{k'}}\Big\rangle_{k,k'} .$$

The mesh energies are evaluated with a four-point quadrature in $\tau$ and real-space Green functions, which agree with the triple sum of the definition to $10^{-11}$ relative at $m=3$. The limit $E_{d,\infty}$ comes from Gauss quadrature on pyramids with apex at $q=0$, where the integrand is smooth in radius and direction. The exchange energy for the larger meshes and for the limit is summed on a finite cluster of sites, which is possible because the Green functions decay exponentially. At $m=7$ the cluster differs from the full periodic sum by about $1\times10^{-10}$ Ha, under $10^{-5}$ of $E_x$. Absolute exchange energies are thus good to about five figures, and the errors quoted are differences taken with the same cluster.

In the cubic cell $\langle d_x^2\rangle=0.049871$ bohr$^2$, and $2(0.196350\times0.049871)^2=1.9177\times10^{-4}$ Ha$^2$. The computed $B_{xx}=B_{xz}=B_{zz}=-1.948298\times10^{-4}$ Ha corresponds to an effective denominator $1.9177/1.9483=0.984$ Ha, inside the range from $4\Delta=0.96$ Ha to $4E_{\max}=1.154$ Ha. The integrand evaluated at small $q$ along 100, 001, 101 and 111 gives $-1.9483\times10^{-4}$ Ha each time. With $A_x=A_z=4.164325\times10^{-5}$ Ha the standard coefficient is

$$C=-s=1.948298\times10^{-4}-0.416433\times10^{-4}=1.531865\times10^{-4}\ \text{Ha},$$

to be set against $E_\infty=-5.6793\times10^{-5}+1.8986\times10^{-5}=-3.7807\times10^{-5}$ Ha $=-1.029$ meV per cell. The products $N(E-E_\infty)$ at $m=12,16,20$ are extrapolated with correction terms $m^{-2},m^{-4}$ for the direct part and $m^{-2},m^{-3}$ for exchange, as the expansion above dictates. They give $1.94830\times10^{-4}$ Ha and $-4.16376\times10^{-5}$ Ha, the second differing from $-A_x$ by $1.4\times10^{-4}$ of its size. Most of this residue comes from the cluster truncation: with 855 sites in the cluster instead of 341, the same fit gives $-4.1643\times10^{-5}$ Ha, and the difference falls to $1\times10^{-5}$ of $A_x$.

For $\theta=(\tfrac12,\tfrac12,\tfrac12)$ the fitted coefficients are below $5\times10^{-10}$ Ha in magnitude. The total error falls from $1.3802\times10^{-9}$ Ha at $m=12$ to $1.0710\times10^{-10}$ Ha at $m=20$, a ratio of $12.89$ against $(20/12)^5=12.86$ (the last digit of each error depends on the cluster: 855 sites raise them by $4\times10^{-13}$ and $3\times10^{-14}$ Ha and leave the ratio unchanged), and the exponents from $m=16,20$ are $5.005$ (direct) and $4.989$ (exchange). The shift $(0,0,\tfrac12)$ separates the two symmetry arguments. Its mesh is not cubic and has $Z[\hat z^2]=0.770902$, yet the fitted coefficients are $9\times10^{-11}$ Ha, as an isotropic $s$ requires. At $m=7$ the standard error is $4.30\times10^{-7}$ Ha, or 1.1% of $|E_\infty|$, against the leading term $C/343=4.47\times10^{-7}$ Ha $=0.0122$ meV. The staggered error is $2.05\times10^{-8}$ Ha, or 0.054%. Subtracting $C/N$ from the standard result leaves $-1.70\times10^{-8}$ Ha, slightly smaller in magnitude than the staggered error. Both are of order $m^{-5}$, and the staggered mesh reaches that order without knowledge of $s$.

Stretching the cell to $c=1.3a$ leaves $f$ unchanged as a function of $k_\alpha L_\alpha$, multiplies $d_z^2$ by $1.69$ ($0.049871\to0.084281$ bohr$^2$) and divides $K_0^2$ by $1.69$. Hence $B_{xx}=-1.948298\times10^{-4}/1.69=-1.152839\times10^{-4}$ Ha and $s_d=B_{xx}(1+0.69\,\hat z^2)^2$. Along 101 this is $B_{xx}\times1.345^2=-2.08551\times10^{-4}$ Ha, as found from the integrand. In exchange $W_2$ changes with the geometry as well, and $A_x=2.453590\times10^{-5}$, $A_z=6.151504\times10^{-5}$ Ha. Writing $s_x=A_x+(A_z-A_x)\hat z^2$ with $A_z-A_x=3.697914\times10^{-5}$ Ha, and using the sums for the tetragonal $m\times m\times m$ mesh,

$$C_x^{\rm stag}=3.697914\times10^{-5}\times(-0.202021)=-7.4706\times10^{-6}\ \text{Ha},$$

$$C_x^{\rm std}=-2.453590\times10^{-5}+3.697914\times10^{-5}\times(-0.075184)=-2.73161\times10^{-5}\ \text{Ha}.$$

The fits give $-7.4711\times10^{-6}$ and $-2.73128\times10^{-5}$ Ha. The direct coefficients from the lattice-sum formula are $6.01523\times10^{-5}$ Ha (staggered) and $1.03770\times10^{-4}$ Ha (standard), matched by the fits to five figures. The totals are $5.268\times10^{-5}$ and $7.645\times10^{-5}$ Ha, so in this model the staggered mesh keeps 69% of the standard $1/N$ coefficient. The large fraction can be traced in the direct term. With $\langle\hat z^2\rangle=\tfrac13$ and $\langle\hat z^4\rangle=\tfrac15$ the spherical average is $H_0=B_{xx}(1+0.46+0.0952)=-1.793\times10^{-4}$ Ha. On the standard mesh the anisotropic part is then $1.038\times10^{-4}-1.793\times10^{-4}=-0.755\times10^{-4}$ Ha and cancels part of $-H_0$. On the staggered mesh it has the opposite sign, $+0.602\times10^{-4}$ Ha, and stands alone.

The derivation needs the gap twice, for a finite $d$ and for the exponential convergence of the $k$ sums, so it says nothing about metals. It also needs mesh-independent energies. A Hartree–Fock occupied eigenvalue contains an exchange integrand whose head has an overlap tending to one rather than to zero. That is a term of degree $n=-2$, for which the scaling above gives an error $m^{-1}=N^{-1/3}$ on the $\Gamma$-centred occupied mesh, and this error passes into $D$ on either mesh. A Madelung-type correction removes the $n=-2$ term only. The squared overlap summed over occupied bands is $1-\sum_a|q\cdot d_{ia}|^2+\dots$, so a term $+K_0\sum_a|\hat q\cdot d_{ia}|^2$ of degree $0$ remains and leaves an $N^{-1}$ error in the eigenvalue even in a cubic crystal. In the cubic model its zone average is $-K_0\langle d_x^2\rangle/N=-9.79\times10^{-3}/N$ Ha. This raises $D$ by twice that amount and would shift the energy by roughly $3.78\times10^{-5}\times0.0196/(0.984\,N)$ Ha, about $10^{-10}$ Ha at $m=20$, as large as the staggered error there. The $N^{-5/3}$ result therefore does not carry over to such eigenvalues. For meshes spanning a plane the same scaling reads $m^{-2-n}$. A threefold, fourfold or sixfold axis normal to the plane makes the symmetric in-plane rank-2 tensors isotropic, so the total staggered error drops from $N^{-1}$ to $O(m^{-4})=O(N^{-2})$. With a threefold or sixfold axis the even quartic polynomials in the plane are isotropic too, so the direct part falls faster, as $m^{-6}$, and the $m^{-4}$ term comes from the third exchange term, a product of two $m^{-2}$ factors. All this assumes the three-dimensionally periodic kernel $K_0/|q+G|^2$; a kernel truncated for an isolated layer has a different head and is not covered. This planar case follows from the argument but is not among the numerical tests.

## Computed values

```
a=4.0 bohr, sigma=1.0 bohr, Delta=0.24 Ha, t=0.02 Ha, c/a=1.3
gap=0.480 Ha, Emax=0.28844 Ha, U=0.56419 Ha, K0(cubic)=0.196350 bohr^-3
cubic Z[zhat^2]: th=0 -0.333333, half 0.000000, (0,0,1/2) 0.770902
tetragonal Z[zhat^2]: th=0 -0.075184, half -0.202021, (0,0,1/2) 0.944248
cubic Z[x^4+y^4+z^4 on unit sphere]: th=0 0.514797, half -1.420353
chain: t1=0.12 Ha, t2=0.04 Ha, site B at 0.4 a; Ed=-1.59543102e-03 Ha, Ex=7.97674225e-04 Ha
chain s: head -1.821783e-03, wing -1.875081e-04, s_x 1.906240e-03, s_xx 1.330231e-03 Ha
chain staggered |error| N=2,4,6: 1.53e-06, 2.95e-11, 4.20e-15 Ha
chain standard N=10: N*err d 2.009291e-03 (formula 2.009291e-03), x -1.773217e-03 (-1.773217e-03) Ha
chain standard N=14: N*err d 2.009291e-03 (formula 2.009291e-03), x -1.811223e-03 (-1.811223e-03) Ha
tetragonal m=3 th=0.0: brute Ed -6.23811435e-05, Ex 2.24101345e-05 Ha; fast/brute-1 9e-12
tetragonal m=3 th=0.5: brute Ed -6.14967466e-05, Ex 2.31447562e-05 Ha; fast/brute-1 8e-12
cubic m=7 Ex torus/cluster: th=0 1.886402e-05/1.886391e-05, half 1.898901e-05/1.898888e-05 Ha
cubic: Ed_inf -5.67933777e-05, Ex_inf 1.89863596e-05, E_inf -3.78070181e-05 Ha = -1.0288 meV
 <d_x^2> 0.049871, <d_z^2> 0.049871 bohr^2; A_x 4.164325e-05, A_z 4.164325e-05 Ha
 B_xx -1.948298e-04, B_xz -1.948298e-04, B_zz -1.948298e-04 Ha
 s_d at small q along 100,001,101,111: -1.94830e-04, -1.94830e-04, -1.94829e-04, -1.94829e-04 Ha
 th=(0.0, 0.0, 0.0): C_d fit 1.94830e-04 formula 1.94830e-04; C_x fit -4.16376e-05 formula -4.16433e-05 Ha
   total error m=12,16,20: 8.7493e-08, 3.7124e-08, 1.9058e-08 Ha
 th=(0.5, 0.5, 0.5): C_d fit -2.66410e-10 formula 1.24346e-19; C_x fit -4.44738e-10 formula -1.32393e-22 Ha
   total error m=12,16,20: 1.3802e-09, 3.2707e-10, 1.0710e-10 Ha
   exponent in 1/m from m=16,20: direct 5.005, exchange 4.989
 th=(0.0, 0.0, 0.5): C_d fit 9.00869e-11 formula -2.45636e-21; C_x fit 9.02098e-11 formula -3.14357e-22 Ha
   total error m=12,16,20: -5.1640e-10, -1.2788e-10, -4.2962e-11 Ha
 total C (th=0) 1.531865e-04 Ha; C/343 4.4661e-07 Ha = 0.01215 meV
 m=7: E_std -3.73773632e-05, E_stag -3.77865090e-05 Ha
 m=7 error: standard 4.2965e-07, staggered 2.0509e-08, standard-C/N -1.6953e-08 Ha
tetragonal: Ed_inf -6.44385324e-05, Ex_inf 2.33347643e-05, E_inf -4.11037681e-05 Ha = -1.1185 meV
 <d_x^2> 0.049871, <d_z^2> 0.084281 bohr^2; A_x 2.453590e-05, A_z 6.151504e-05 Ha
 B_xx -1.152839e-04, B_xz -1.948298e-04, B_zz -3.292623e-04 Ha
 s_d at small q along 100,001,101,111: -1.15284e-04, -3.29262e-04, -2.08551e-04, -1.74412e-04 Ha
 th=(0.0, 0.0, 0.0): C_d fit 1.03770e-04 formula 1.03770e-04; C_x fit -2.73128e-05 formula -2.73161e-05 Ha
   total error m=12,16,20: 4.3104e-08, 1.8392e-08, 9.4665e-09 Ha
 th=(0.5, 0.5, 0.5): C_d fit 6.01521e-05 formula 6.01523e-05; C_x fit -7.47112e-06 formula -7.47057e-06 Ha
   total error m=12,16,20: 3.1566e-08, 1.3119e-08, 6.6696e-09 Ha
   staggered/standard 1/N coefficient: 0.6891
```
